# Logarithmic Recovery from a Flat Spread of Defect Barriers

**Q.** I stress a p-channel silicon transistor with a negative gate bias, remove the stress, and watch the threshold voltage recover. On a logarithmic time axis the recovery is close to a straight line over many decades. If each charged defect discharges exponentially, where does the line come from?

**A.** Start with one defect. Let it be charged at \(t=0\), and let it discharge once, irreversibly, by crossing a barrier \(E\) at constant temperature \(T\):

\[
k=\nu e^{-E/kT},\qquad \tau=\frac1k=\frac{e^{E/kT}}{\nu}.
\]

In the product \(kT\), \(k\) is Boltzmann's constant; standing alone it is the rate. The prefactor \(\nu\) is taken to be the same for all defects. The probability of having recovered by time \(t\) is \(1-e^{-t/\tau}\), which depends on \(t/\tau\), that is, on

\[
\ln t-\ln\tau=\ln t+\ln\nu-\frac{E}{kT}.
\]

Changing the barrier therefore slides the curve along your logarithmic axis without changing its shape.

The curve is a fairly sharp step. It reaches 10% at \(t=\tau\ln(10/9)\) and 90% at \(t=\tau\ln10\), so its width is

\[
\log_{10}\frac{\ln 10}{\ln(10/9)}=1.34\ \text{decades}.
\]

Its slope on the axis is a bell. With \(x=t/\tau\),

\[
\frac{d}{d\ln t}\left(1-e^{-t/\tau}\right)=x e^{-x},\qquad
\int_{-\infty}^{\infty}xe^{-x}\,d\ln x=\int_0^\infty e^{-x}dx=1 .
\]

Barriers spread evenly in energy give bells spread evenly in \(\ln t\). Identical, evenly spaced, overlapping bells add up to a nearly constant height, and a constant slope in \(\ln t\) is a logarithm.

**Q.** How closely must the bells be spaced before the bumps disappear?

**A.** Take an endless ladder of lifetimes with spacing \(h\) in \(\ln\tau\). Write \(u=\ln t\), measured from one of the lifetimes, and \(b(u)=e^u\exp(-e^u)\). The sum, scaled to have mean one, is

\[
S(u)=h\sum_n b(u-nh).
\]

It has period \(h\), so it is a Fourier series. In the coefficient of \(e^{2\pi imu/h}\), the integrals over one period for all \(n\) join into one integral over the whole line:

\[
c_m=\int_{-\infty}^{\infty}b(u)e^{-2\pi imu/h}du
=\int_0^\infty x^{-2\pi im/h}e^{-x}dx
=\Gamma\!\left(1-\frac{2\pi im}{h}\right).
\]

Here \(x=e^u\), so \(b\,du=e^{-x}dx\). The mean is \(c_0=1\), and the terms \(m=\pm1\) together give the leading ripple amplitude \(2|\Gamma(1+2\pi i/h)|\). The identity \(|\Gamma(1+iy)|^2=\pi y/\sinh\pi y\) makes it easy to evaluate.

For one lifetime per decade, \(h=\ln10\) and the slope ripples by ±11.4%. For barriers spaced by \(kT\), \(h=1\) and the ripple is ±0.065%. In a direct summation of the bells, half the difference between the highest and lowest slope agrees with this amplitude within 1% in both cases.

This is for a regular ladder. Barriers placed independently at random, with the same mean spacing \(h\), are far noisier. The variance of \(S\) is then \(h\int b^2du=h\int_0^\infty xe^{-2x}dx=h/4\), so at a mean spacing of \(kT\) the slope scatters by 50% of its mean. A smooth line from random barriers needs many defects per \(kT\).

**Q.** Real barriers cannot extend for ever. What is the recovery law for a finite band?

**A.** Let the barriers fill \(E_a<E<E_b\) with constant density \(1/W\), where \(W=E_b-E_a\). Let \(\tau_a\) and \(\tau_b\) be the shortest and longest lifetimes. All defects start charged, act independently and contribute equally to the voltage shift. The mean recovered fraction is

\[
F(t)=1-\frac1W\int_{E_a}^{E_b}e^{-x}\,dE,\qquad x=\nu t\,e^{-E/kT}.
\]

Since \(dx/dE=-x/kT\), we have \(dE=-kT\,dx/x\). The lower energy limit becomes \(x=t/\tau_a\), the larger value of \(x\), and the minus sign reverses the limits:

\[
F(t)=1-\frac{kT}{W}\int_{t/\tau_b}^{t/\tau_a}\frac{e^{-x}}{x}dx
=1-\frac{kT}{W}\left[\mathrm E_1\!\left(\frac{t}{\tau_b}\right)-\mathrm E_1\!\left(\frac{t}{\tau_a}\right)\right],
\]

with \(\mathrm E_1(z)=\int_z^\infty e^{-x}dx/x\). No approximation has been made within the model.

To find the logarithm we need \(\mathrm E_1\) at small argument. Integration by parts gives

\[
\mathrm E_1(z)=-e^{-z}\ln z+\int_z^\infty e^{-x}\ln x\,dx .
\]

As \(z\to0\) the last integral tends to \(-\gamma\), where \(\gamma=0.577\) is Euler's constant, so \(\mathrm E_1(z)+\ln z\to-\gamma\). The derivative of \(\mathrm E_1(z)+\ln z\) is \((1-e^{-z})/z\). Integrating from zero,

\[
\mathrm E_1(z)=-\gamma-\ln z+D(z),\qquad D(z)=\int_0^z\frac{1-e^{-u}}{u}du .
\]

The integrand lies between 0 and 1, hence \(0<D(z)<z\). Use this for \(z=t/\tau_b\), and write the leading 1 in \(F\) as \((kT/W)\ln(\tau_b/\tau_a)\), which holds because \(\ln(\tau_b/\tau_a)=W/kT\). The two logarithms combine:

\[
F(t)=\frac{kT}{W}\left[\ln\frac{t}{\tau_a}+\gamma
-D\!\left(\frac t{\tau_b}\right)+\mathrm E_1\!\left(\frac t{\tau_a}\right)\right].
\]

For \(\tau_a\ll t\ll\tau_b\) the last two terms are small, leaving

\[
F(t)\simeq\frac{kT}{W}\left[\ln\frac{t}{\tau_a}+\gamma\right].
\]

The dropped terms are bounded. Replacing \(1/x\) by its largest value \(1/z\) in the integral for \(\mathrm E_1\) gives \(\mathrm E_1(z)<e^{-z}/z\). The true \(F\) thus lies below the logarithm by less than \((kT/W)t/\tau_b\), or above it by less than \((kT/W)(\tau_a/t)e^{-t/\tau_a}\).

**Q.** So the line must bend at both ends. Where?

**A.** Differentiate the full result. Since \(d\,\mathrm E_1(ct)/d\ln t=-e^{-ct}\),

\[
\frac{dF}{d\ln t}=\frac{kT}{W}\left[e^{-t/\tau_b}-e^{-t/\tau_a}\right].
\]

For \(t\ll\tau_a\), expanding both exponentials gives a slope proportional to \(t\), so recovery starts linearly in time. For \(t\gg\tau_b\) the slope dies exponentially because almost no charged defects remain.

In a long band one exponential matters at each end. The slope comes within 5% of its plateau \(kT/W\) when \(e^{-t/\tau_a}=0.05\), at \(t=\tau_a\ln20=3.00\,\tau_a\). It drops 5% below again when \(e^{-t/\tau_b}=0.95\), at \(t=0.0513\,\tau_b\). The straight part is shorter than the band by \(\log_{10}(3.00/0.0513)=1.77\) decades.

A short band has no straight part. For \(W=2kT\), \(\tau_b=e^2\tau_a\), and with \(x=t/\tau_a\) the slope relative to \(kT/W\) is \(e^{-xe^{-2}}-e^{-x}\). Setting its derivative to zero gives \(e^{-2}e^{-xe^{-2}}=e^{-x}\), so \(x=2/(1-e^{-2})=2.31\). The maximum is 0.63: the bell is about as wide as the band, and the plateau is never reached.

**Q.** Is it enough that the rates cover many decades?

**A.** No. Keep the same fastest and slowest rates, but make the density uniform in rate. With \(k_a=1/\tau_a\), and neglecting the tiny slowest rate while \(t\ll\tau_b\), the remaining fraction is

\[
\frac1{k_a}\int_0^{k_a}e^{-kt}dk=\frac{1-e^{-k_at}}{k_at}.
\]

For the band used below, recovery from 10% to 90% then takes 1.67 decades, against 10.09 decades when the density is uniform in energy. The reason is \(dk=k\,d\ln k\): a uniform density in \(k\) crowds nearly all defects into the fastest decades. Arrhenius rates turn flatness in energy into flatness in \(\ln\tau\), and that is what the line needs.

**Q.** Can I read the time axis as an energy axis?

**A.** Yes, with a resolution set by temperature. For any normalized barrier density \(g(E)\), differentiate the recovered fraction and use \(dE=-kT\,dx/x\) again:

\[
\frac{dF}{d\ln t}=\int g(E)\,xe^{-x}dE
=kT\int_0^\infty g\big(kT\ln(\nu t)-kT\ln x\big)e^{-x}dx .
\]

Here \(g\) is zero outside its band. The integral averages \(g\) over a front of energies. With weight \(e^{-x}\), the quantity \(-\ln x\) has mean \(\gamma\) and variance \(\pi^2/6\), so the front is centred at

\[
E^*(t)=kT\left[\ln(\nu t)+\gamma\right]
\]

with standard deviation \(\pi kT/\sqrt6=1.28\,kT\). If \(g\) is smooth on this scale, expand it about \(E^*\). The first-order term averages to zero, and the second-order term is half the variance times \(g''\):

\[
\frac{dF}{d\ln t}=kT\left[g(E^*)+\frac{\pi^2}{12}(kT)^2g''(E^*)+\cdots\right].
\]

Each factor of ten in time moves the front by the same energy, \(kT\ln10\). In a flat band it then meets the same number of defects. In the interior of that band the logarithmic law is simply \(F=(E^*-E_a)/W\).

**Q.** Put in numbers for a transistor.

**A.** Take a 2 nm SiO2 gate oxide, an initial shift \(V_0=50\) mV, \(T=400\) K, \(\nu=10^{13}\) s⁻¹ and barriers from 0.6 to 1.6 eV. These are rough, round choices. Then \(kT=0.03447\) eV and \(W/kT=29.01\), so

\[
\tau_a=3.63\times10^{-6}\ \text{s},\qquad \tau_b=1.44\times10^7\ \text{s},
\]

a band of 12.6 decades. The slope per decade is

\[
V_0\ln10\,\frac{kT}{W}=\frac{50\times2.3026}{29.01}=3.97\ \text{mV}.
\]

At 1 ms, \(t/\tau_a=276\), and the logarithmic law gives \((50/29.01)(5.62+0.577)=10.68\) mV.

| Time (s) | \(E^*\) (eV) | Full result (mV) | Log law (mV) |
|---|---|---|---|
| \(10^{-3}\) | 0.814 | 10.68 | 10.68 |
| \(10\) | 1.131 | 26.55 | 26.55 |
| \(10^5\) | 1.449 | 42.415 | 42.427 |

The difference at \(10^5\) s is the upper band edge coming into view: \((50/29.01)\,t/\tau_b=0.012\) mV. The slope stays within 5% of the plateau from about \(1.1\times10^{-5}\) to \(7.4\times10^5\) s, or 10.8 decades. An instrument whose first reading comes at 1 ms misses the first 10.7 mV, and would take 39.3 mV for the initial shift.

**Q.** What if the density is broad but not flat?

**A.** The line curves. Compare a Gaussian density with the same mean, 1.10 eV, and, before its tails are cut off at 0 and 2.2 eV, the same standard deviation, \(W/\sqrt{12}=0.289\) eV. Everything else is held fixed. Its slope is 3.35 mV per decade at 1 ms, 5.42 when the front reaches the centre at about 4 s, and 2.66 at \(10^5\) s. Over a decade or two you might call that logarithmic; over these eight decades the slope changes by a factor of two. Breadth compared with \(kT\) makes the slope follow \(g(E^*)\), but a constant slope needs \(g\) to be flat once detail finer than about \(kT\) has been averaged out.

**Q.** My stress lasts 1000 s. Does it fill the whole band?

**A.** That can matter more than the shape of the band. Suppose, as one simple case, that each defect's capture lifetime during stress equals its emission lifetime \(\tau\) during recovery. After a stress time \(t_s\) its occupation is \(1-e^{-t_s/\tau}\), and the charged fraction left after recovery time \(t\) is

\[
R(t)=\frac1W\int_{E_a}^{E_b}\left[e^{-t/\tau}-e^{-(t+t_s)/\tau}\right]dE .
\]

The two terms are \(1-F(t)\) and \(1-F(t+t_s)\), with \(F\) the fully charged result. When both times lie well inside the band, the logarithmic law gives

\[
R(t)=F(t+t_s)-F(t)\simeq\frac{kT}{W}\ln\left(1+\frac{t_s}{t}\right),
\]

\[
-\frac{dR}{d\ln t}\simeq\frac{kT}{W}\left[1-\frac{t}{t+t_s}\right]=\frac{kT}{W}\,\frac{t_s}{t+t_s}.
\]

For \(t_s=1000\) s the slope is 99.9% of the plateau at 1 s, half of it at 1000 s, and 1% at \(10^5\) s. Defects much slower than the stress were hardly charged, so they have nothing to recover. In this case the line requires \(t\ll t_s\). Equal lifetimes are not a bound: capture and emission occur at different gate biases, and if the capture lifetime is \(r\tau\), the same formulas hold with \(t_s\) replaced by \(t_s/r\). With capture 1000 times faster than emission the slope at \(10^5\) s is still 91% of the plateau; with capture 1000 times slower it has already halved at 1 s. What must be flat is the density of *charged* defects.

**Q.** Do the defects really share one prefactor and ignore each other?

**A.** Both assumptions can be relaxed. Suppose carriers must also tunnel to defects at depths \(d\) spread evenly from 0 to 0.5 nm, multiplying each rate by \(e^{-2\kappa d}\). With a rough barrier of 4.5 eV and a mass of \(0.4\,m_e\), \(\kappa=\sqrt{2m\phi}/\hbar=6.87\) nm⁻¹. The prefactors then spread over \(2\kappa(0.5\ \text{nm})/\ln10=2.99\) decades.

At 1 s the slope is unchanged, because at every depth the front is inside the band. If defects at all depths still count equally, although deeper charge really shifts the threshold somewhat less, the line is only shifted: the mean of \(2\kappa d\) is 3.44, which lowers the recovery by \((50/29.01)\times3.44=5.9\) mV. At 1 ms the slope is 86% of the plateau, since the fastest of the deepest defects, now with a lifetime of about 3.5 ms, have mostly not yet recovered.

For interaction, suppose every barrier rises by \(\delta F\) as charge leaves. At fixed gate voltage, removing the charge changes the potential across the oxide by at most 50 mV, so \(\delta\le0.05\) eV if the barrier follows that potential. Try a straight line, \(F=s\ln t+c\). The rates then carry an extra factor proportional to \(t^{-a}\), with \(a=\delta s/kT\). The time integral of a rate grows as \(t^{1-a}\), so the front advances by \(kT(1-a)\) per unit of \(\ln t\). Consistency requires

\[
s=\frac{kT}{W}\left(1-\frac{\delta s}{kT}\right)
\quad\Rightarrow\quad s=\frac{kT}{W+\delta}.
\]

With \(\delta=0.05\) eV the slope drops from 3.97 to 3.78 mV per decade. This is a mean-field estimate, in which each defect feels the average recovery.

**Q.** What should I see if I cool the device, or make it much smaller?

**A.** With the same charged population, band and prefactor, the slope inside the band is proportional to \(T\). At 300 K it is 2.98 mV per decade, three quarters of the 400 K value. The shortest lifetime grows to 1.2 ms, so the line also starts later: 18.4 mV has recovered at 1000 s, against 34.5 mV at 400 K.

Size changes the scatter, not the mean. With \(N\) defects of independently drawn barriers, each has recovered by time \(t\) with probability \(F\). The recovered number is binomial with variance \(NF(1-F)\), and each defect contributes \(V_0/N\), so the standard deviation of the recovered voltage is

\[
V_0\sqrt{\frac{F(1-F)}{N}} .
\]

If the charge sits at the silicon interface, 50 mV corresponds to about 5400 elementary charges under a 1 µm² gate and 27 under 0.005 µm². At 1 s, where \(F=0.452\), the scatter between devices is 0.34 mV and 4.8 mV respectively. Random sampling of 20,000 of the small devices gave 4.77 mV. These figures assume that every device has the same number of defects and that every defect shifts the threshold equally. In real small transistors both vary, and the scatter is larger: a Poisson-distributed number of defects with exponentially distributed step heights of the same mean would give about 9 mV for the smaller gate. One small device recovers in visible steps, here about 1.9 mV on average; the smooth line is the average over many devices.

**Q.** How far should I trust this picture for my own transistors?

**A.** The temperature, oxide thickness and voltage shift are in the range of accelerated stress tests, and roughly logarithmic recovery over many decades is well known in such devices. The box-shaped band and the single prefactor are modelling choices, and real gate oxides often contain nitrogen or a second dielectric. Some of the real shift may also recover extremely slowly or not at all, which the model omits. The assumption most at risk is a flat, fully charged population. At \(10^5\) s the 3.97 mV per decade becomes 2.66 for the Gaussian density, and about 0.04 for a 1000 s stress with equal capture and emission lifetimes. The last figure keeps 50 mV as the shift of the fully charged band, of which such a stress would produce only 34.5 mV. Extrapolating a measured line is therefore justified only as far as you have grounds to believe that the charged density stays flat at the energies \(E^*\) still to be reached.

## Values computed for the example and the checks

```
temperature: 400 K; kT: 0.03447 eV
prefactor: 1.0e+13 1/s
barrier band: 0.6 to 1.6 eV; W/kT: 29.01
initial shift: 50 mV; SiO2 thickness: 2 nm
shortest lifetime: 3.628e-06 s
longest lifetime: 1.442e+07 s
band length: 12.60 decades
one defect, 10-90% width: 1.340 decades
front standard deviation: 1.2825 kT = 0.0442 eV
ripple, one lifetime per decade: +-11.39 %
ripple, barrier spacing kT: +-0.0650 %
plateau slope: 3.968 mV/decade
time s | front eV | recovered mV | log law mV
1e-03 | 0.8136 | 10.679 | 10.679
1e-01 | 0.9723 | 18.616 | 18.616
1e+01 | 1.1311 | 26.553 | 26.553
1e+03 | 1.2898 | 34.490 | 34.490
1e+05 | 1.4485 | 42.415 | 42.427
recovered at 1 s: 22.584 mV
slope within 5%: 1.09e-05 to 7.40e+05 s
length of that stretch: 10.83 decades
decades lost at the edges: 1.766
2 kT band, peak slope / plateau: 0.632
10-90% span, uniform in energy: 10.09 decades
10-90% span, uniform in rate: 1.67 decades
Gaussian: centre 1.10 eV, sigma 0.2887 eV
Gaussian peak reached near: 4.06 s
Gaussian slope at 1e-3 s, centre, 1e5 s: 3.347, 5.423, 2.663 mV/decade
stress time: 1000 s (equal capture and emission)
its slope / plateau at 1, 1e3, 1e5 s: 0.9990, 0.5000, 0.0099
tunnel barrier: 4.5 eV; mass: 0.4 m_e
depth range: 0 to 0.5 nm; kappa: 6.873 1/nm
prefactor spread from tunnelling: 2.99 decades
its slope / plateau at 1e-3, 1, 1e5 s: 0.8628, 1.0000, 0.9990
tunnelling lowers recovery at 1 s by: 5.92 mV
largest coupling energy: 0.050 eV
coupled slope: 3.779 mV/decade
slope at 300 K: 2.976 mV/decade
shortest lifetime at 300 K: 1.201e-03 s
recovered at 1e3 s, 300 K: 18.367 mV
gate 1 um2: 5388 charges, 0.0093 mV each, scatter at 1 s 0.339 mV
gate 0.005 um2: 27 charges, 1.8559 mV each, scatter at 1 s 4.789 mV
sampled scatter, 0.005 um2: 4.774 mV
```
